# Activation Energy of a Depletion-Region Trap from Two Noise Corners: verification in Python

```python
# Result under test: for a trap that exchanges electrons with one band,
#   E = k [ln(f2/f1) - 2 ln(T2/T1)] / (1/T1 - 1/T2)
# f1, f2: noise corner frequencies at temperatures T1, T2; k: Boltzmann constant;
# E: apparent activation energy. Emission rate = sigma * Gamma(T) * exp(-E/kT),
# sigma: capture cross-section, Gamma: density of states times mean speed.
# Corner = kappa * emission rate / (2 pi), kappa independent of temperature.
# Mostly SI units; trap energies and barriers are in eV, effective masses in
# electron masses.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

q, hbar, m0 = const.e, const.hbar, const.m_e
k_eV = const.k / q
T1, T2, f1, f2 = 200.0, 220.0, 10.0, 100.0
# Rough silicon values
m_long, m_trans, eps_rel = 0.92, 0.19, 11.7
gap_eV, gap_slope_eV = 1.15, 0.2e-3
bending_V = 0.65          # band bending at the plane where the trap is half full
eps = eps_rel * const.epsilon_0


def activation(fa, fb, Ta, Tb):
    return k_eV * (np.log(fb / fa) - 2 * np.log(Tb / Ta)) / (1 / Ta - 1 / Tb)


# --- Spectrum of a two-state trap from its rate matrix ---
capture, emission = 0.7, 1.3
rates = np.array([[-capture, emission], [capture, -emission]])
filled = expm(rates * 100)[1, 0]
tau = 1 / (capture + emission)


def covariance(t):
    return filled * (expm(rates * t)[1, 1] - filled)


for omega in (0.0, 0.8, 1 / tau, 5.0):
    direct = 4 * quad(lambda t: covariance(t) * np.cos(omega * t),
                      0, 15, limit=200)[0]
    f_t = capture / (capture + emission)
    formula = 4 * f_t * (1 - f_t) * tau / (1 + (omega * tau) ** 2)
    assert abs(direct - formula) < 1e-7

# --- Thermal flux factor Gamma: formula against a sum over wave vectors ---
speed_factor = quad(lambda mu: np.sqrt(mu**2 / m_long + (1 - mu**2) / m_trans),
                    0, 1)[0]
m_dos = (m_long * m_trans**2) ** (1 / 3)
gamma = (12 * (m_dos * m0 * const.k / (2 * np.pi * hbar**2)) ** 1.5
         * np.sqrt(8 * const.k / (np.pi * m0)) * speed_factor)
nodes, weights = np.polynomial.legendre.leggauss(240)
kl_max, kt_max = 5.0e9, 2.3e9
kl = (0.5 * kl_max * (nodes + 1))[:, None]
kt = (0.5 * kt_max * (nodes + 1))[None, :]
cell = np.outer(weights, weights) * kl_max * kt_max / 4


def flux_sum(T):
    energy = hbar**2 / (2 * m0) * (kl**2 / m_long + kt**2 / m_trans)
    speed = hbar / m0 * np.sqrt((kl / m_long) ** 2 + (kt / m_trans) ** 2)
    integrand = speed * np.exp(-energy / (const.k * T)) * 4 * np.pi * kt
    return 12 / (2 * np.pi) ** 3 * np.sum(cell * integrand)


flux1, flux2 = flux_sum(T1), flux_sum(T2)
for T, flux in ((T1, flux1), (T2, flux2)):
    assert abs(flux / (gamma * T**2) - 1) < 1e-5

# --- Sheet of traps around the plane where the level crosses the Fermi level ---
y = np.linspace(-25, 25, 5001)     # local band shift in units of kT
u = np.exp(y)                      # electron density over its half-filling value


def sheet(w, field_weight=1.0):
    lorentz = (1 / (1 + u)) / (1 + (w / (1 + u)) ** 2)
    return np.sum(field_weight * u / (1 + u) ** 2 * lorentz) * (y[1] - y[0])


def half_power(field_weight=1.0):
    zero = sheet(0.0, field_weight)
    return brentq(lambda w: sheet(w, field_weight) / zero - 0.5, 0.1, 10)


for w in (0.3, 1.0, 4.0):
    assert abs(sheet(w) / (np.log(1 + w**2) / (2 * w**2)) - 1) < 1e-6
kappa = half_power()
peak = minimize_scalar(lambda w: -w * sheet(w), bounds=(0.5, 6),
                       method="bounded").x

# --- Whole chain simulated with another barrier, then inverted ---
E_sim, sigma_sim = 0.37, 1e-19
corners = [kappa * sigma_sim * g * np.exp(-E_sim / (k_eV * T)) / (2 * np.pi)
           for g, T in ((flux1, T1), (flux2, T2))]
assert abs(activation(*corners, T1, T2) - E_sim) < 1e-5
# The depth falls linearly with T and capture has its own barrier
E_cap = 0.05
corners = [sigma_sim * g * np.exp(-(E_sim - gap_slope_eV * T + E_cap)
                                  / (k_eV * T)) for g, T in ((flux1, T1), (flux2, T2))]
assert abs(activation(*corners, T1, T2) - E_sim - E_cap) < 1e-5

# --- The exercise ---
E = activation(f1, f2, T1, T2)
E_root = brentq(lambda x: flux2 * np.exp(-x / (k_eV * T2))
                / (flux1 * np.exp(-x / (k_eV * T1))) - f2 / f1, 0.1, 1.0)
assert abs(E - E_root) < 1e-5
assert abs(E - 0.40) < 0.005
d_beta = (1 / T1 - 1 / T2) / k_eV
E_plain = np.log(f2 / f1) / d_beta
T_geo = np.sqrt(T1 * T2)
assert abs((E_plain - E) / (2 * k_eV * T_geo) - 1) < 0.01
sigma = 2 * np.pi * f1 / (gamma * T1**2 * np.exp(-E / (k_eV * T1)))
predicted_f2 = sigma * flux2 * np.exp(-E / (k_eV * T2)) / (2 * np.pi)
assert abs(predicted_f2 / f2 - 1) < 1e-4
err_corner = np.sqrt(2) * 0.10 / d_beta
err_temp = activation(f1, f2, T1, T2 + 1) - E


# --- Neglected effects ---
def wkb_exponent(depth_eV, field):
    return (4 * np.sqrt(2 * m_trans * m0) * (depth_eV * q) ** 1.5
            / (3 * q * hbar * field))


def tunnel_gain(T, field):
    # Semiclassical estimate of emission rate with tunnelling, over thermal rate;
    # unreliable just below the band edge, where the exponent is small
    kT = k_eV * T
    return 1 + quad(lambda z: np.exp(z - wkb_exponent(z * kT, field)),
                    0, E / kT, limit=200)[0]


def coulomb_lowering(field):
    return np.sqrt(q * field / (np.pi * eps))


test_field, depth = 1e7, 0.1
length = depth / test_field
action = 2 * quad(lambda x: np.sqrt(2 * m_trans * m0 * q
                  * max(depth - test_field * x, 0.0)) / hbar, 0, length)[0]
assert abs(action / wkb_exponent(depth, test_field) - 1) < 1e-5
top = minimize_scalar(lambda r_nm: q / (4 * np.pi * eps * r_nm * 1e-9)
                      + test_field * r_nm * 1e-9, bounds=(0.2, 50),
                      method="bounded").fun
assert abs(top / coulomb_lowering(test_field) - 1) < 1e-6

field_rows = []
for doping_cm3 in (1e16, 1e17):
    field = np.sqrt(2 * q * doping_cm3 * 1e6 * bending_V / eps)
    gain1, gain2 = tunnel_gain(T1, field), tunnel_gain(T2, field)
    shift = -np.log(gain2 / gain1) / d_beta
    field_rows.append((doping_cm3, field, gain1, gain2, shift,
                       coulomb_lowering(field)))
kappas = [half_power((1 + y * k_eV * T / bending_V) ** -0.5) for T in (T1, T2)]
shift_gradient = np.log(kappas[1] / kappas[0]) / d_beta
hole_ratio = np.exp(-(gap_eV - 2 * E) / (k_eV * T1))
m_cond = 3 / (1 / m_long + 2 / m_trans)

print(f"Corner at {T1:.0f} K: {f1:.0f} Hz; at {T2:.0f} K: {f2:.0f} Hz")
print(f"tau at T1: {1e3/(2*np.pi*f1):.3f} ms; at T2: {1e3/(2*np.pi*f2):.3f} ms")
print(f"tau T^2 at T1: {T1**2/(2*np.pi*f1):.2f} s K^2")
print(f"tau T^2 at T2: {T2**2/(2*np.pi*f2):.2f} s K^2")
print(f"k = {k_eV:.6e} eV/K")
print(f"kT at T1: {k_eV*T1:.5f} eV; at T2: {k_eV*T2:.5f} eV")
print(f"ln(f2/f1) = {np.log(f2/f1):.5f}")
print(f"2 ln(T2/T1) = {2*np.log(T2/T1):.5f}")
print(f"ln ratio of tau T^2 = {np.log(f2/f1)-2*np.log(T2/T1):.5f}")
print(f"1/kT1 - 1/kT2 = {d_beta:.4f} 1/eV")
print(f"Activation energy E = {E:.4f} eV = {E*q:.3e} J")
print(f"E by root search on summed flux = {E_root:.4f} eV")
print(f"E if T^2 is left out = {E_plain:.4f} eV")
print(f"Excess = {E_plain-E:.4f} eV; 2k sqrt(T1 T2) = {2*k_eV*T_geo:.4f} eV")
print(f"Error from 10 % in each corner = {err_corner:.4f} eV")
print(f"Change of E if T2 is 1 K higher = {err_temp:.4f} eV")
print(f"Silicon masses (rough): {m_long}, {m_trans} electron masses")
print(f"gamma = Gamma/T^2 = {gamma*1e-4:.3e} 1/(cm^2 s K^2)")
print(f"Cross-section, kappa = 1: {sigma*1e4:.2e} cm^2")
print(f"Half-power kappa of trap sheet = {kappa:.4f}")
print(f"Peak of frequency times spectrum at w = {peak:.3f}")
print(f"Cross-section, trap sheet: {sigma*1e4/kappa:.2e} cm^2")
print(f"Factor on cross-section from corner error in E at T1 = "
      f"{np.exp(err_corner/(k_eV*T1)):.1f}")
print(f"Shift of E if kappa doubles from T1 to T2 = {np.log(2)/d_beta:.4f} eV")
print(f"Relative permittivity (rough) {eps_rel}; band bending {bending_V} V")
for doping_cm3, field, gain1, gain2, shift, lowering in field_rows:
    print(f"Doping {doping_cm3:.0e} cm^-3: field {field*1e-8:.4f} MV/cm")
    print(f"  semiclassical tunnelling gain at T1 {gain1:.3f}, at T2 {gain2:.3f}")
    print(f"  zero-field barrier above E by {shift:.4f} eV (semiclassical tunnelling, unreliable near band edge)")
    print(f"  Coulomb lowering along the field, trap positive when empty: {lowering:.4f} eV")
print(f"kappa with field gradient: T1 {kappas[0]:.4f}, T2 {kappas[1]:.4f}")
print(f"Shift of E from field gradient = {shift_gradient*1e3:.3f} meV")
print(f"Gap (rough) {gap_eV} eV; falls by {gap_slope_eV*1e3:.1f} meV/K (rough)")
print(f"Slope energy minus depth at {T_geo:.1f} K, full gap shift = "
      f"{gap_slope_eV*T_geo:.4f} eV")
print(f"Hole over electron emission at T1, equal prefactors = {hole_ratio:.1e}")
print(f"Band-edge occupation at half-filling plane, T1 = "
      f"{np.exp(-E/(k_eV*T1)):.1e}, T2 = {np.exp(-E/(k_eV*T2)):.1e}")
print(f"Mean speed, anisotropic over isotropic mass = "
      f"{speed_factor*np.sqrt(m_cond):.4f}")
print("done: every assertion held")
```

Printed output:

```
Corner at 200 K: 10 Hz; at 220 K: 100 Hz
tau at T1: 15.915 ms; at T2: 1.592 ms
tau T^2 at T1: 636.62 s K^2
tau T^2 at T2: 77.03 s K^2
k = 8.617333e-05 eV/K
kT at T1: 0.01723 eV; at T2: 0.01896 eV
ln(f2/f1) = 2.30259
2 ln(T2/T1) = 0.19062
ln ratio of tau T^2 = 2.11196
1/kT1 - 1/kT2 = 5.2748 1/eV
Activation energy E = 0.4004 eV = 6.415e-20 J
E by root search on summed flux = 0.4004 eV
E if T^2 is left out = 0.4365 eV
Excess = 0.0361 eV; 2k sqrt(T1 T2) = 0.0362 eV
Error from 10 % in each corner = 0.0268 eV
Change of E if T2 is 1 K higher = -0.0190 eV
Silicon masses (rough): 0.92, 0.19 electron masses
gamma = Gamma/T^2 = 6.353e+21 1/(cm^2 s K^2)
Cross-section, kappa = 1: 3.04e-15 cm^2
Half-power kappa of trap sheet = 1.5852
Peak of frequency times spectrum at w = 1.980
Cross-section, trap sheet: 1.92e-15 cm^2
Factor on cross-section from corner error in E at T1 = 4.7
Shift of E if kappa doubles from T1 to T2 = 0.1314 eV
Relative permittivity (rough) 11.7; band bending 0.65 V
Doping 1e+16 cm^-3: field 0.0448 MV/cm
  semiclassical tunnelling gain at T1 2.268, at T2 2.078
  zero-field barrier above E by 0.0165 eV (semiclassical tunnelling, unreliable near band edge)
  Coulomb lowering along the field, trap positive when empty: 0.0470 eV
Doping 1e+17 cm^-3: field 0.1418 MV/cm
  semiclassical tunnelling gain at T1 9.479, at T2 7.066
  zero-field barrier above E by 0.0557 eV (semiclassical tunnelling, unreliable near band edge)
  Coulomb lowering along the field, trap positive when empty: 0.0835 eV
kappa with field gradient: T1 1.5726, T2 1.5714
Shift of E from field gradient = -0.155 meV
Gap (rough) 1.15 eV; falls by 0.2 meV/K (rough)
Slope energy minus depth at 209.8 K, full gap shift = 0.0420 eV
Hole over electron emission at T1, equal prefactors = 1.6e-09
Band-edge occupation at half-filling plane, T1 = 8.1e-11, T2 = 6.7e-10
Mean speed, anisotropic over isotropic mass = 0.9843
done: every assertion held
```
